# Peierls dimerisation of a half-filled chain

## The model

Take a metal line one atom wide, treated as a model system. Each atom supplies one orbital and one electron, and the line is closed into a long ring of fixed length. Let $u_n$ be the displacement of atom $n$ along the line from equal spacing. The hopping amplitude and the elastic energy of the bond between atoms $n$ and $n+1$ are

$$t_n=t_0-\alpha(u_{n+1}-u_n),\qquad \tfrac12K_s(u_{n+1}-u_n)^2,$$

with $t_0,\alpha,K_s>0$. The electronic Hamiltonian is $-\sum_n t_n b_n$, where $b_n$ is the sum of $c^\dagger_{n+1}c_n$ and its Hermitian conjugate over both spins.

Now let the atoms pair up: $u_n=(-1)^n u$ with $u>0$. Bonds alternate between short and long, with hoppings

$$t_1=t_0(1+z),\qquad t_2=t_0(1-z),\qquad z=\frac{2\alpha u}{t_0},\qquad 0<z<1.$$

**Stop and predict.** The unit cell now holds two atoms. How many bands are there, and how are they filled?

There are two bands. With $\kappa$ the Bloch phase per cell, the electronic Hamiltonian on the two atoms of a cell is

$$H_\kappa=-\begin{pmatrix}0&f\\ f^*&0\end{pmatrix},\qquad f=t_1+t_2e^{-i\kappa}.$$

Its eigenvalues are $\pm|f|$. Writing $\theta=\kappa/2$,

$$|f|=2t_0\sqrt{\cos^2\theta+z^2\sin^2\theta}.$$

Two electrons per cell and two spin directions fill the lower band and leave the upper one empty. The bands are closest at $\theta=\pi/2$, where $|f|=2t_0z$. Define $\Delta=2t_0z=4\alpha u$; the gap is then $2\Delta$.

What remains is to find $z$. Both routes use the dimensionless coupling

$$\lambda=\frac{2\alpha^2}{\pi t_0K_s}.$$

## Route 1: minimise the energy

**Step 1. Add up the energy.** There are as many filled states, counting spin, as atoms. The electronic energy per site is therefore the average of $-|f|$ over $\kappa$:

$$-\frac{4t_0}{\pi}\int_0^{\pi/2}\sqrt{\cos^2\theta+z^2\sin^2\theta}\;d\theta=-\frac{4t_0}{\pi}E(1-z^2),$$

where $E(m)=\int_0^{\pi/2}\sqrt{1-m\sin^2\theta}\,d\theta$. Each bond changes length by $2u$ in magnitude, and there is one bond per site, so the elastic energy per site is $2K_su^2$. In total,

$$\varepsilon(z)=-\frac{4t_0}{\pi}E(1-z^2)+\frac{K_st_0^2z^2}{2\alpha^2}.$$

The last term equals $t_0z^2/(\pi\lambda)$.

**Stop and predict.** The elastic cost grows as $z^2$. Does the electronic gain also start as a plain $z^2$?

**Step 2. Expand for small $z$.** Put $\varphi=\pi/2-\theta$ and split the integral at $\delta=z^{2/3}$.

For $\varphi>\delta$, expand the root in $z^2$:

$$\int_\delta^{\pi/2}\left(\sin\varphi+\frac{z^2\cos^2\varphi}{2\sin\varphi}\right)d\varphi\simeq1-\frac{\delta^2}{2}+\frac{z^2}{2}\left(\ln\frac2\delta-1\right).$$

For $\varphi<\delta$, replace the root by $\sqrt{\varphi^2+z^2}$:

$$\int_0^\delta\sqrt{\varphi^2+z^2}\,d\varphi\simeq\frac{\delta^2}{2}+\frac{z^2}{4}+\frac{z^2}{2}\ln\frac{2\delta}{z}.$$

The omitted terms are of order $\delta^4$, $z^2\delta^2$ and $z^4/\delta^2$. With $\delta=z^{2/3}$ they all vanish faster than $z^2$. In the sum $\delta$ cancels:

$$E(1-z^2)=1+\frac{z^2}{2}\left(\ln\frac4z-\frac12\right)+o(z^2).$$

So the gain carries a logarithm. Inserting it,

$$\varepsilon(z)-\varepsilon(0)=-\frac{2t_0}{\pi}z^2\left(\ln\frac4z-\frac12-\frac1{2\lambda}\right)+o(z^2).$$

As $z\to0$ the logarithm outgrows $1/(2\lambda)$ for every $\lambda>0$. The equally spaced line is therefore unstable, however stiff the springs.

**Step 3. Find the minimum.** Measure $z$ in units suggested by the bracket:

$$z=z_0y,\qquad z_0=4\exp\left(-1-\frac1{2\lambda}\right).$$

Then $\ln(4/z)=1+1/(2\lambda)-\ln y$, and

$$\varepsilon(z)-\varepsilon(0)=-\frac{2t_0}{\pi}z_0^2\left[y^2\left(\frac12-\ln y\right)+o(1)\right]$$

as $\lambda\to0$, uniformly on any bounded range of $y$.

**Stop and predict.** Where is the bracket largest?

The derivative of $y^2(\tfrac12-\ln y)$ is $-2y\ln y$. It changes from positive to negative at $y=1$, so the energy has a minimum whose position satisfies $z/z_0\to1$. Hence, to leading order for weak coupling,

$$\boxed{\;\Delta=4\alpha u\simeq8t_0\exp\left(-1-\frac1{2\lambda}\right),\qquad \text{gap}=2\Delta\;}$$

and the energy gained per site is $t_0z_0^2/\pi$ to the same order.

## Route 2: balance the forces

This route uses the electronic wavefunctions instead of the total energy.

**Step 1. Write the force on one atom.** Let $B_n=\langle b_n\rangle$. By the Hellmann–Feynman theorem, stretching bond $n$ changes the energy at the rate $\alpha B_n+K_s(u_{n+1}-u_n)$. An atom with even $n$ has moved by $+u$, towards its short bond. Subtracting the pulls of its two bonds gives the force on it:

$$F=\alpha(B_1-B_2)-4K_su,$$

where $B_1$ belongs to the short bond and $B_2$ to the long one.

**Stop and predict.** Which bond has the larger $B$, and in which direction do the electrons push the atom?

**Step 2. Compute $B_1$ and $B_2$.** The lower eigenvector of $H_\kappa$ is $(1,\,f^*/|f|)/\sqrt2$. Taking expectation values, with a factor 2 for spin and $\langle\cdot\rangle_\kappa$ for the average over $\kappa$,

$$B_1=2\left\langle\frac{t_1+t_2\cos\kappa}{|f|}\right\rangle_\kappa,\qquad B_2=2\left\langle\frac{t_2+t_1\cos\kappa}{|f|}\right\rangle_\kappa.$$

The numerators differ by $(t_1-t_2)(1-\cos\kappa)=4t_0z\sin^2\theta$. Therefore

$$B_1-B_2=\frac{8z}{\pi}J(z),\qquad J(z)=\int_0^{\pi/2}\frac{\sin^2\theta\,d\theta}{\sqrt{\cos^2\theta+z^2\sin^2\theta}}.$$

This is positive: the short bond has the larger $B$, and the electrons push the atom further towards it.

**Step 3. Set the force to zero.** With $u=zt_0/(2\alpha)$,

$$F=\frac{8\alpha z}{\pi}\left[J(z)-\frac1{2\lambda}\right].$$

A dimerised equilibrium requires $J(z)=1/(2\lambda)$. The integrand of $J$ falls as $z$ rises, so $J$ decreases from infinity at $z\to0$ to $\pi/4$ at $z=1$. For $\lambda<2/\pi$ there is thus one solution with $0<z<1$. Below it $F$ increases the dimerisation and above it $F$ reduces it, so the solution is stable against changes of $u$.

**Stop and predict.** Which part of the integral makes $J$ diverge as $z\to0$?

**Step 4. Evaluate $J$ for small $z$.** It is the region near $\theta=\pi/2$. Substitute $x=\cos\theta$ and separate it:

$$J=\int_0^1\frac{dx}{\sqrt{x^2+z^2(1-x^2)}}-\int_0^1\frac{1-\sqrt{1-x^2}}{\sqrt{x^2+z^2(1-x^2)}}\,dx.$$

The first integral is $\operatorname{arsinh}\!\big(\sqrt{1-z^2}/z\big)/\sqrt{1-z^2}$, which approaches $\ln(2/z)$. In the second, the integrand is bounded by its $z=0$ form, so the limit may be taken inside:

$$\int_0^1\frac{1-\sqrt{1-x^2}}{x}\,dx=1-\ln2.$$

Together,

$$J(z)=\ln\frac4z-1+o(1).$$

As $\lambda\to0$, the condition $J=1/(2\lambda)$ forces $z\to0$, and then $z\simeq4\exp[-1-1/(2\lambda)]$. Multiplying by $2t_0$ gives the boxed $\Delta$ again.

## Try it with numbers

For the model line, assume $t_0=$ 1 eV, $\alpha=$ 1 eV/Å and $K_s=$ 4 eV/Å². Work out $\lambda$, $\Delta$ and $u$ before reading on.

| Quantity | Weak-coupling formula |
|---|---|
| $\lambda$ | 0.159 |
| $z$ | 0.0636 |
| $\Delta$ | 0.127 eV |
| Gap $2\Delta$ | 0.254 eV |
| $u$ | 0.0318 Å |
| Energy gain per site | 1.29 meV |

Solving $J(z)=1/(2\lambda)$ numerically gives $z=$ 0.0641, which differs from the formula by 0.87 percent.

**Stop and predict.** Double $K_s$ and keep $t_0$ and $\alpha$. Does $\Delta$ halve?

No. Doubling $K_s$ doubles $1/(2\lambda)$, so the formula multiplies $\Delta$ by $e^{-1/(2\lambda)}$ with the original $\lambda$, which is 0.0432 here.

## What each route assumes

**Both routes** assume:

- one orbital and one electron per atom, with no interaction between electrons;
- zero temperature and a ring long enough to turn sums over $\kappa$ into integrals;
- atoms treated as classical and at rest;
- hopping linear in bond length, harmonic springs and fixed total length;
- a distortion that repeats every two atoms;
- $\lambda\to0$ for the exponential formula.

**Route 1** assumes that the stable state minimises the total energy. It needs the band energies but no eigenvectors. Its expansion yields the energy gain, and locates a minimum at values of $z$ comparable with $z_0$.

**Route 2** assumes that the electrons are in an eigenstate of the Hamiltonian for the displaced atoms, as the Hellmann–Feynman theorem requires. It needs the eigenvectors but no total energy. Its condition $J(z)=1/(2\lambda)$ does not require small $z$, and the monotonic fall of $J$ shows that no second dimerised equilibrium exists in $0<z<1$.